# Spin and insertion: silylene with silane, methylene with methane: a numerical check

```python
"""Result under test: electron spin is conserved by the Coulomb Hamiltonian, so
singlet SiH2 + SiH4 may form singlet Si2H6, while triplet CH2 + CH4 may not form
singlet C2H6.  The ground states follow from the gap G = E_triplet - E_singlet.
Two-electron model: n = in-plane lone pair, p = out-of-plane orbital,
  G = P - Q + M,  P = h_p - h_n,  Q = J_nn - J_np + K_np,
  M = lowering of the singlet n^2 by mixing with p^2.
Spin-orbit exception: V = A (c1 - c2)/sqrt(2), A = one-electron n-p element,
c1, c2 = amplitudes (absolute values) of n^2 and p^2 in the singlet.
XH2 molecules lie in the yz plane, their twofold axis is z; lengths in angstrom."""
import os
for name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[name] = "1"                     # must precede the numpy import
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from pyscf import gto, scf, cc, mp, fci, mcscf, ao2mo, dft, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
CM = const.e / (const.h * const.c * 100)       # wavenumbers per eV
CORE = {"C": 1, "Si": 5}                       # core orbitals per atom


def run_scf(atoms, spin, basis, restricted_open=False, guess=None):
    mol = gto.M(atom=atoms, spin=spin, basis=basis, verbose=0)
    if spin == 0:
        mf = scf.RHF(mol)
    else:
        mf = scf.ROHF(mol) if restricted_open else scf.UHF(mol)
    mf.kernel(dm0=guess)
    if not mf.converged:                       # second-order solver as fallback
        second = mf.newton()
        second.kernel(mf.mo_coeff, mf.mo_occ)
        mf.mo_coeff, mf.mo_occ = second.mo_coeff, second.mo_occ
        mf.mo_energy, mf.e_tot = second.mo_energy, second.e_tot
        mf.converged = second.converged
    assert mf.converged
    return mf


def xh2(x, r, angle):
    s, c = r * np.sin(angle / 2), r * np.cos(angle / 2)
    return [(x, (0, 0, 0)), ("H", (0, s, c)), ("H", (0, -s, c))]


def xh4(x, r):
    corners = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])
    return [(x, (0, 0, 0))] + [("H", tuple(r * v / np.sqrt(3))) for v in corners]


def ch3(r):
    return [("C", (0, 0, 0))] + [
        ("H", (r * np.cos(f), r * np.sin(f), 0)) for f in 2 * np.pi * np.arange(3) / 3]


def x2h6(x, r, d):
    """Odd-numbered atoms form the second XH3 group."""
    atoms = [(x, (0, 0, 0)), (x, (0, 0, d))]
    rho = r * np.sqrt(8) / 3
    for k in range(3):
        f, g = 2 * np.pi * k / 3, 2 * np.pi * k / 3 + np.pi / 3
        atoms.append(("H", (rho * np.cos(f), rho * np.sin(f), -r / 3)))
        atoms.append(("H", (rho * np.cos(g), rho * np.sin(g), d + r / 3)))
    return atoms


def gradient(mf):
    grad = mf.nuc_grad_method()
    grad.verbose = 0
    return grad.kernel()


def ccsd_t(mf, frozen):
    calc = cc.CCSD(mf, frozen=frozen)
    calc.verbose = 0
    calc.kernel()
    assert calc.converged
    return calc.e_tot + calc.ccsd_t()


def apply_h(h1, eri, vec, norb, nelec):
    h2 = fci.direct_spin1.absorb_h1e(h1, eri, norb, nelec, 0.5)
    return fci.direct_spin1.contract_2e(h2, vec, norb, nelec)


# --- Spin conservation in a full CI space, with a spin-dependent control
mf = run_scf(xh2("C", 1.1, 2.0), 0, "sto-3g")
C = mf.mo_coeff
norb, nelec = C.shape[1], (4, 4)
h1 = C.T @ mf.get_hcore() @ C
eri = ao2mo.kernel(mf.mol, C, compact=False).reshape([norb] * 4)
nstr = fci.cistring.num_strings(norb, 4)
vec = np.random.default_rng(1).normal(size=(nstr, nstr))
vec /= np.linalg.norm(vec)


def s2(v):
    return fci.spin_op.contract_ss(v, norb, nelec)


def field(v):
    return fci.direct_uhf.contract_1e((0.1 * h1, -0.1 * h1), v, norb, nelec)


comm = np.linalg.norm(apply_h(h1, eri, s2(vec), norb, nelec)
                      - s2(apply_h(h1, eri, vec, norb, nelec)))
comm_field = np.linalg.norm(field(s2(vec)) - s2(field(vec)))
assert comm < 1e-8 and comm_field > 1e-2
print(f"norm of [H,S^2] on a random CI vector: {comm:.1e} hartree")
print(f"same, spin-dependent field (control): {comm_field:.2f} hartree")

# --- Input geometries (bond, angle in degrees), forces tested; adiabatic gaps
inputs = {("C", 0): (1.097, 103.1), ("C", 2): (1.071, 130.7),
          ("Si", 0): (1.509, 93.3), ("Si", 2): (1.472, 118.0)}
geom, gap = {}, {}
for (x, spin), (r, deg) in inputs.items():
    geom[x, spin] = (r, np.radians(deg))
    force = np.abs(gradient(run_scf(xh2(x, *geom[x, spin]), spin, "6-31g*"))).max()
    assert force < 2e-3                        # rounding of the input geometry
    name = "singlet" if spin == 0 else "triplet"
    print(f"{x}H2 {name}: bond {r:.3f} angstrom, angle {deg:.1f} deg, "
          f"force {force:.1e} hartree/bohr")

for x in ("C", "Si"):
    big, small, full = {}, {}, {}
    small_basis = {x: "6-31g", "H": "sto-3g"}  # ten valence orbitals
    for spin in (0, 2):
        atoms = xh2(x, *geom[x, spin])
        big[spin] = ccsd_t(run_scf(atoms, spin, {x: "cc-pvtz", "H": "cc-pvdz"}),
                           CORE[x])
        small[spin] = ccsd_t(run_scf(atoms, spin, small_basis), CORE[x])
        ref = run_scf(atoms, spin, small_basis, restricted_open=True)
        counts = (3, 3) if spin == 0 else (4, 2)
        ci = mcscf.CASCI(ref, 10, counts)
        ci.verbose = 0
        if spin == 0:
            ci.fcisolver = fci.direct_spin0.FCI(ref.mol)
        ci.fcisolver.verbose = 0
        ci.kernel()
        full[spin] = ci.e_tot
        square = fci.spin_op.spin_square(ci.ci, 10, counts)[0]
        assert abs(square - (0 if spin == 0 else 2)) < 1e-3
    gap[x] = (big[2] - big[0]) * EV
    gap_small = (small[2] - small[0]) * EV
    gap_fci = (full[2] - full[0]) * EV
    assert abs(gap_small - gap_fci) < 0.05     # missing higher excitations
    print(f"{x}H2 gap G, CCSD(T), large basis: {gap[x]:.3f} eV "
          f"= {gap[x]*const.e*const.N_A/1000:.1f} kJ/mol")
    print(f"{x}H2 gap G, small basis: CCSD(T) {gap_small:.3f}, "
          f"full CI {gap_fci:.3f} eV")
assert gap["C"] < 0 < gap["Si"]

# --- Two-electron, two-orbital model at equal angles
model = {}
for x in ("C", "Si"):
    for angle in (180, 120, 100):
        mf = run_scf(xh2(x, geom[x, 2][0], np.radians(angle)), 2, "cc-pvdz", True)
        mol = mf.mol
        closed = mf.mo_coeff[:, mf.mo_occ == 2]
        act = mf.mo_coeff[:, mf.mo_occ == 1]
        xx = mol.intor("int1e_rr").reshape(9, mol.nao, mol.nao)[0]
        act = act[:, np.argsort(np.diag(act.T @ xx @ act))]    # order: n, p
        dens = 2 * closed @ closed.T
        vj, vk = mf.get_jk(mol, dens)
        hcore, mean = mf.get_hcore(), vj - vk / 2
        e_core = mol.energy_nuc() + np.sum(dens * (hcore + mean / 2))
        h = act.T @ (hcore + mean) @ act
        g = ao2mo.kernel(mol, act, compact=False).reshape(2, 2, 2, 2)
        K = g[0, 1, 0, 1]
        e_trip = e_core + h[0, 0] + h[1, 1] + g[0, 0, 1, 1] - K
        e_nn = e_core + 2 * h[0, 0] + g[0, 0, 0, 0]
        e_pp = e_core + 2 * h[1, 1] + g[1, 1, 1, 1]
        roots, states = np.linalg.eigh([[e_nn, K], [K, e_pp]])
        P = h[1, 1] - h[0, 0]
        Q = g[0, 0, 0, 0] - g[0, 0, 1, 1] + K
        M = e_nn - roots[0]
        G = P - Q + M
        # independent roads: SCF total energy and the full determinant matrix
        assert abs(e_trip - mf.e_tot) < 1e-6
        units = np.eye(4).reshape(4, 2, 2)
        hmat = np.array([apply_h(h, g, u, 2, (1, 1)).ravel() for u in units])
        levels = np.linalg.eigvalsh(hmat) + e_core
        assert np.abs(levels - e_trip).min() < 1e-6
        assert np.abs(levels - roots[0]).min() < 1e-6
        assert abs(levels[0] - min(e_trip, roots[0])) < 1e-6
        assert abs(G - (e_trip - roots[0])) < 1e-8
        if angle == 180:
            assert abs(G + 2 * K) < 1e-4       # degenerate pair: G = -2K
        model[x, angle] = dict(Q=Q * EV, G=G * EV, mf=mf, act=act,
                               c=np.abs(states[:, 0]))
        print(f"{x}H2 {angle} deg: P {P*EV:.2f}, Q {Q*EV:.2f}, M {M*EV:.2f}, "
              f"K {K*EV:.2f}, G {G*EV:.2f} eV")
for angle in (180, 120, 100):
    assert model["Si", angle]["Q"] < model["C", angle]["Q"]
    assert model["Si", angle]["G"] > model["C", angle]["G"]
for x in ("C", "Si"):
    assert model[x, 180]["G"] < model[x, 120]["G"] < model[x, 100]["G"]

# --- Reaction energies
LEVEL = "6-31+g*"


def mp2(mf, frozen):
    calc = mp.MP2(mf, frozen=frozen)
    calc.verbose = 0
    calc.kernel()
    return calc.e_tot


r4, dist, r3 = {"C": 1.084, "Si": 1.475}, {"C": 1.538, "Si": 2.353}, 1.073
e4, e6 = {}, {}
for x in ("C", "Si"):
    mf = run_scf(xh4(x, r4[x]), 0, LEVEL)
    assert np.abs(gradient(mf)).max() < 6e-3   # energy error of second order
    e4[x] = mp2(mf, CORE[x])
    mf = run_scf(x2h6(x, r4[x], dist[x]), 0, LEVEL)
    pull = abs(gradient(mf)[1::2, 2].sum())    # force between the XH3 groups
    assert pull < 6e-3                         # energy error of second order
    e6[x] = mp2(mf, 2 * CORE[x])
    print(f"{x}H4 bond {r4[x]:.3f}, {x}-{x} bond {dist[x]:.3f} angstrom, "
          f"{x}-{x} force {pull:.1e} hartree/bohr")
mf = run_scf(ch3(r3), 1, LEVEL)
assert np.abs(gradient(mf)).max() < 6e-3
methyl = mp2(mf, 1)
reactants_t = mp2(run_scf(xh2("C", *geom["C", 2]), 2, LEVEL), 1) + e4["C"]
reactants_s = mp2(run_scf(xh2("C", *geom["C", 0]), 0, LEVEL), 1) + e4["C"]
silane_side = mp2(run_scf(xh2("Si", *geom["Si", 0]), 0, LEVEL), 5) + e4["Si"]
de_si = (e6["Si"] - silane_side) * EV
de_ct = (e6["C"] - reactants_t) * EV
de_cs = (e6["C"] - reactants_s) * EV
de_abs = (2 * methyl - reactants_t) * EV
print(f"SiH2(S)+SiH4 -> Si2H6(S): {de_si:.2f} eV")
print(f"CH2(S)+CH4 -> C2H6(S): {de_cs:.2f} eV")
print(f"CH2(T)+CH4 -> C2H6(S), spin-forbidden: {de_ct:.2f} eV")
print(f"CH2(T)+CH4 -> 2 CH3, spin-allowed: {de_abs:.2f} eV")
trip, guess = [], None
for d in (3.5, 2.5, dist["C"]):                # inward, each from the last density
    mf = run_scf(x2h6("C", r4["C"], d), 2, LEVEL, guess=guess)
    guess = mf.make_rdm1()
    trip.append((mp2(mf, 2) - reactants_t) * EV)
    print(f"C2H6, a triplet SCF solution, not always the lowest, C-C {d:.2f} angstrom, relative to CH2(T)+CH4: "
          f"{trip[-1]:.2f} eV")
assert de_si < 0 and de_ct < 0 and de_cs < 0
assert trip[2] > 0 and trip[2] > trip[1] > trip[0]

# --- Spin-orbit exception for methylene at 100 degrees (bare nuclear charge)
case = model["C", 100]
mol, act = case["mf"].mol, case["act"]
with mol.with_rinv_at_nucleus(0):
    lint = mol.intor("int1e_prinvxp", comp=3)[1]
l_np = abs(act[:, 0] @ lint @ act[:, 1])
grid = dft.gen_grid.Grids(mol)
grid.verbose = 0
grid.level = 4
grid.build()
ao = dft.numint.eval_ao(mol, grid.coords, deriv=1)
X, Y, Z = grid.coords.T
turn = Z * (ao[1] @ act[:, 1]) - X * (ao[3] @ act[:, 1])
r_cubed = (X**2 + Y**2 + Z**2) ** 1.5
l_quad = abs(np.sum(grid.weights * (ao[0] @ act[:, 0]) * turn / r_cubed))
assert abs(l_quad / l_np - 1) < 0.01           # grid error near the nucleus
A = const.alpha**2 / 2 * 6 * l_np * EV
c1, c2 = case["c"]
V = A * (c1 - c2) / np.sqrt(2)
# explicit two-electron operator sum of l s, wavefunction[orb1,spin1,orb2,spin2]
L, sz = np.array([[0, -1j * A], [1j * A, 0]]), np.diag([0.5, -0.5])
flip = np.array([[0, 1], [-1, 0]]) / np.sqrt(2)
sing = np.einsum("ac,su->ascu", np.diag([c1, -c2]), flip)
tri = np.einsum("ac,su->ascu", flip, np.abs(flip))
acted = (np.einsum("ab,st,btcu->ascu", L, sz, sing)
         + np.einsum("cd,uv,asdv->ascu", L, sz, sing))
assert abs(abs(np.sum(tri * acted)) - V) < 1e-10
print(f"CH2 n-p spin-orbit element A: {A*CM:.1f} cm^-1")
print(f"singlet amplitudes c1 {c1:.3f}, c2 {c2:.3f}")
print(f"singlet-triplet coupling V: {V*CM:.1f} cm^-1 = {V*1000:.2f} meV")

# Landau-Zener law against direct integration (hbar = sweep rate = 1)
v_test, t_end = 0.22, 25.0


def sweep(t, y):
    return [-1j * (t / 2 * y[0] + v_test * y[1]),
            -1j * (v_test * y[0] - t / 2 * y[1])]


out = solve_ivp(sweep, (-t_end, t_end), [1 + 0j, 0j], method="DOP853",
                rtol=1e-7, atol=1e-9)
p_num = abs(out.y[1, -1]) ** 2
p_law = 1 - np.exp(-2 * np.pi * v_test**2)
assert abs(p_num - p_law) < 0.02               # finite sweep leaves ripples
print(f"Landau-Zener check: integrated {p_num:.3f}, law {p_law:.3f}")

T, torr, sigma, slope = 523.0, 1.0, 0.5, 1.0   # K, Torr, nm^2, eV/angstrom
mass = {"H": 1.008, "C": 12.011}
m1, m2 = mass["C"] + 2 * mass["H"], mass["C"] + 4 * mass["H"]
mu = m1 * m2 / (m1 + m2) * const.atomic_mass
speed = np.sqrt(8 * const.k * T / (np.pi * mu))
hbar_ev = const.hbar / const.e
chance = -np.expm1(-2 * np.pi * V**2 / (hbar_ev * speed * 1e10 * slope))
kT = const.k * T / const.e
ratio_c = np.exp(-abs(gap["C"]) / kT) / 3
ratio_si = 3 * np.exp(-gap["Si"] / kT)
rate = torr * const.torr / (const.k * T) * sigma * 1e-18 * speed
assert chance < 0.1 and ratio_c < 0.01 and ratio_si < 0.01
print(f"inputs: {T:.0f} K, {torr:.1f} Torr, cross-section {sigma} nm^2, "
      f"slope {slope} eV/angstrom")
print(f"kT {kT:.4f} eV, mean relative speed {speed:.0f} m/s")
print(f"spin-change chance per crossing: {chance:.1e}")
print(f"thermal singlet/triplet ratio in CH2: {ratio_c:.1e}")
print(f"thermal triplet/singlet ratio in SiH2: {ratio_si:.1e}")
print(f"CH2 collision rate with CH4: {rate:.1e} per s")
print("all tests passed")
```

Output:

```
norm of [H,S^2] on a random CI vector: 1.9e-14 hartree
same, spin-dependent field (control): 2.92 hartree
CH2 singlet: bond 1.097 angstrom, angle 103.1 deg, force 1.7e-04 hartree/bohr
CH2 triplet: bond 1.071 angstrom, angle 130.7 deg, force 5.4e-05 hartree/bohr
SiH2 singlet: bond 1.509 angstrom, angle 93.3 deg, force 2.2e-04 hartree/bohr
SiH2 triplet: bond 1.472 angstrom, angle 118.0 deg, force 9.2e-05 hartree/bohr
CH2 gap G, CCSD(T), large basis: -0.463 eV = -44.7 kJ/mol
CH2 gap G, small basis: CCSD(T) -1.113, full CI -1.103 eV
SiH2 gap G, CCSD(T), large basis: 0.853 eV = 82.3 kJ/mol
SiH2 gap G, small basis: CCSD(T) 0.219, full CI 0.220 eV
CH2 180 deg: P 0.00, Q 2.22, M 0.74, K 0.74, G -1.48 eV
CH2 120 deg: P 2.43, Q 4.01, M 0.40, K 1.22, G -1.18 eV
CH2 100 deg: P 3.39, Q 4.37, M 0.36, K 1.39, G -0.62 eV
SiH2 180 deg: P 0.00, Q 1.60, M 0.53, K 0.53, G -1.06 eV
SiH2 120 deg: P 2.81, Q 3.39, M 0.32, K 1.18, G -0.25 eV
SiH2 100 deg: P 3.54, Q 3.45, M 0.29, K 1.28, G 0.38 eV
CH4 bond 1.084, C-C bond 1.538 angstrom, C-C force 2.8e-04 hartree/bohr
SiH4 bond 1.475, Si-Si bond 2.353 angstrom, Si-Si force 1.4e-03 hartree/bohr
SiH2(S)+SiH4 -> Si2H6(S): -2.45 eV
CH2(S)+CH4 -> C2H6(S): -5.10 eV
CH2(T)+CH4 -> C2H6(S), spin-forbidden: -4.24 eV
CH2(T)+CH4 -> 2 CH3, spin-allowed: -0.10 eV
C2H6, a triplet SCF solution, not always the lowest, C-C 3.50 angstrom, relative to CH2(T)+CH4: 0.58 eV
C2H6, a triplet SCF solution, not always the lowest, C-C 2.50 angstrom, relative to CH2(T)+CH4: 1.30 eV
C2H6, a triplet SCF solution, not always the lowest, C-C 1.54 angstrom, relative to CH2(T)+CH4: 6.07 eV
CH2 n-p spin-orbit element A: 43.7 cm^-1
singlet amplitudes c1 0.968, c2 0.251
singlet-triplet coupling V: 22.1 cm^-1 = 2.75 meV
Landau-Zener check: integrated 0.249, law 0.262
inputs: 523 K, 1.0 Torr, cross-section 0.5 nm^2, slope 1.0 eV/angstrom
kT 0.0451 eV, mean relative speed 1216 m/s
spin-change chance per crossing: 5.9e-03
thermal singlet/triplet ratio in CH2: 1.1e-05
thermal triplet/singlet ratio in SiH2: 1.8e-08
CH2 collision rate with CH4: 1.1e+07 per s
all tests passed
```
